# Notes: the thermal term in the Langmuir wave dispersion

**Setting.** Hydrogen filament discharge, electron density $n_0$ = 10¹⁶ m⁻³, to be checked by the plasma oscillation method: measure a wave's frequency at known wavelength and infer the density. For the model I assume $k_BT_e$ = 2 eV and a wavelength of 5 mm.

**Premises.** Uniform, unmagnetised plasma without drift; fixed neutralising ions; Maxwellian electrons at rest; small longitudinal perturbations $\propto e^{i(kx-\omega t)}$ with real $k>0$; $k\lambda_D\ll1$, where $\lambda_D^2=\varepsilon_0k_BT_e/(n_0e^2)$; one-dimensional adiabatic compression. Also $\omega_{pe}^2=n_0e^2/(\varepsilon_0m)$.

## Wrong attempt (the result is false)

Without collisions, I wrote the equilibrium pressure as $p_0=n_0mv_{th}^2$. Adiabatic compression along one axis, $p\propto n^3$, gave $p_1=3mv_{th}^2n_1$, and the fluid equations with Poisson's equation gave

$$\omega^2=\omega_{pe}^2+3k^2v_{th}^2 .$$

Then I inserted $v_{th}^2=2k_BT_e/m$:

$$\omega^2=\omega_{pe}^2+6k^2\frac{k_BT_e}{m}\qquad\textbf{(wrong)}$$

## Symptom

I switched off the charge, $\omega_{pe}\to0$. What remains should be sound in a gas, with $(\omega/k)^2=\gamma k_BT_e/m$. My formula says $\gamma=6$. But $\gamma=(d+2)/d$ for $d$ degrees of freedom sharing the compression, so $d=2/5$. I had put in $d=1$, which requires $\gamma=3$.

## Faulty line

The faulty line is the insertion $v_{th}^2=2k_BT_e/m$. That is the square of the most probable speed in a three-dimensional Maxwellian. The pressure contains the mean square of one velocity component, $\langle v_x^2\rangle=k_BT_e/m$. I had used one symbol for both.

## Mended derivation

I drop $v_{th}$ and write $p_1=3k_BT_en_1$. I also add a constant electron-neutral momentum-transfer frequency $\nu_m\ll|\omega|$. Continuity, momentum and Poisson's equation become

$$-i\omega n_1+ikn_0u_1=0,$$

$$m(\nu_m-i\omega)u_1=-eE_1-3ik\,k_BT_e\frac{n_1}{n_0},$$

$$ik\varepsilon_0E_1=-en_1 .$$

Eliminating $u_1=\omega n_1/(kn_0)$ and $E_1=ien_1/(k\varepsilon_0)$ gives

$$\omega(\omega+i\nu_m)=\Omega^2,\qquad \Omega^2=\omega_{pe}^2+3k^2\frac{k_BT_e}{m}.$$

For $\nu_m<2\Omega$ the roots are

$$\omega=\pm\sqrt{\Omega^2-\nu_m^2/4}-\frac{i\nu_m}{2},$$

so the amplitude decays at the rate $\nu_m/2$. At $\nu_m=0$ this is the Bohm-Gross dispersion, $\omega^2=\Omega^2$. Differentiating the squared real part with respect to $k$, at fixed $\nu_m$, gives

$$v_{\text{phase}}v_{\text{group}}=\frac{3k_BT_e}{m}.$$

The wrong formula doubles this product.

## Size of the error

I set $\nu_m=0$ for the comparison. Here $k\lambda_D$ = 0.132.

| Quantity | Mended | Wrong |
|---|---|---|
| Wave frequency (MHz) | 921.1 | 943.7 |
| Density inferred from the mended frequency (m⁻³) | 1.00 × 10¹⁶ | 9.48 × 10¹⁵ |

The slip raises the predicted frequency by 22.6 MHz. Used in reverse, it subtracts too large a thermal term from the measured $\omega^2$, and the inferred density comes out low by the fraction $3k^2\lambda_D^2$, here 5.24 %.